# Square-root-time melting of a solid at its melting temperature: test program

```python
"""One-phase Stefan melting of a half-space initially at its melting point.

Result under test: with the surface held delta_T above melting, the depth is
    s(t) = 2 lam sqrt(alpha t),
    sqrt(pi) lam exp(lam^2) erf(lam) = St = c delta_T / L,
and the temperature excess in the melt is
    u(x,t) = delta_T [1 - erf(x / (2 sqrt(alpha t))) / erf(lam)].
k: melt conductivity, rho: common density, c: melt heat capacity per mass,
L: latent heat per mass, alpha = k/(rho c): melt thermal diffusivity.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, factorial2


def stefan_function(lam):
    return np.sqrt(np.pi) * lam * np.exp(lam**2) * erf(lam)


def growth_constant(stefan):
    return brentq(lambda z: stefan_function(z) - stefan, 1e-9, 3.0,
                  xtol=1e-14, rtol=1e-13)


def enthalpy_front(stefan, cells=150, stop_depth=0.8):
    """Conservative enthalpy method with alpha = delta_T = 1.

    The front is found from the latent heat stored in the cells;
    neither a similarity variable nor lam is used.
    """
    dx = 1.0 / cells
    mesh_ratio = 0.25
    dt = mesh_ratio * dx**2
    latent = 1.0 / stefan
    heat = np.zeros(cells)
    u = np.zeros(cells + 2)
    times, depths = [], []
    step = 0
    while True:
        u[1:-1] = np.maximum(heat - latent, 0.0)
        u[0] = 2.0 - u[1]  # the cell face at the surface has u = 1
        heat += mesh_ratio * (u[2:] - 2.0 * u[1:-1] + u[:-2])
        step += 1
        if step % 100 == 0:
            depth = np.minimum(heat / latent, 1.0).sum() * dx
            times.append(step * dt)
            depths.append(depth)
            if depth >= stop_depth:
                return np.array(times), np.array(depths)
        assert step < 1000000, "front failed to advance"


# Model parameters in SI units
k, rho, c, L = 50.0, 2500.0, 1000.0, 1.5e6
delta_T, t = 300.0, 100e-9
alpha = k / (rho * c)
St = c * delta_T / L
lam = growth_constant(St)


def depth_at(time):
    return 2.0 * lam * np.sqrt(alpha * time)


def excess(x, time):
    return delta_T * (1.0 - erf(x / (2.0 * np.sqrt(alpha * time))) / erf(lam))


s = depth_at(t)
speed = s / (2.0 * t)
flux = k * delta_T / (np.sqrt(np.pi * alpha * t) * erf(lam))
absorbed = 2.0 * flux * t

# Heat equation, by symbolic differentiation
X, TIME, A, LAM = sp.symbols("x t alpha lam", positive=True)
theta = 1 - sp.erf(X / (2 * sp.sqrt(A * TIME))) / sp.erf(LAM)
residual = sp.simplify(sp.diff(theta, TIME) - A * sp.diff(theta, X, 2))
assert residual == 0

# Front energy balance and surface flux, by finite differences
dx = 1e-4 * s
dt = 1e-4 * t
front_gradient = (excess(s + dx, t) - excess(s - dx, t)) / (2 * dx)
numerical_speed = (depth_at(t + dt) - depth_at(t - dt)) / (2 * dt)
assert abs(-k * front_gradient / (rho * L * numerical_speed) - 1) < 1e-6
assert abs(numerical_speed / speed - 1) < 1e-6
surface_gradient = (excess(dx, t) - excess(-dx, t)) / (2 * dx)
assert abs(-k * surface_gradient / flux - 1) < 1e-6

# Absorbed energy against the heat actually stored in the melt
latent_energy = rho * L * s
sensible_energy = rho * c * s * quad(lambda z: excess(z * s, t), 0, 1)[0]
assert abs((latent_energy + sensible_energy) / absorbed - 1) < 1e-9

# Time-integrated temperature v obeys v_xx = u + 1/St (alpha = delta_T = 1)
def integrated_excess(x):
    arrival = (x / (2 * lam))**2
    return quad(lambda tau: 1 - erf(x / (2 * np.sqrt(tau))) / erf(lam),
                arrival, 1.0, epsabs=1e-13, epsrel=1e-12)[0]


for fraction in (0.3, 0.5, 0.8):
    x0 = fraction * 2 * lam
    h = 2e-3
    curvature = (integrated_excess(x0 + h) - 2 * integrated_excess(x0)
                 + integrated_excess(x0 - h)) / h**2
    expected = 1 - erf(x0 / 2) / erf(lam) + 1 / St
    assert abs(curvature / expected - 1) < 1e-4

# Positive series for the root equation
n = np.arange(40)
for z in (0.1, 0.5, 1.2):
    series = 2 * z**2 * np.sum((2 * z**2)**n / factorial2(2 * n + 1))
    assert abs(series / stefan_function(z) - 1) < 1e-12

# Small-St correction: the remaining relative error must scale as St^2
def expansion_error(stefan):
    return growth_constant(stefan) / np.sqrt(stefan / 2) - 1 + stefan / 6


error_ratio = expansion_error(0.02) / expansion_error(0.01)
assert abs(error_ratio - 4) < 0.1

# Bound on lam and decrease of lam^2/St
stefan_values = np.geomspace(0.01, 10, 30)
roots = np.array([growth_constant(value) for value in stefan_values])
assert np.all(roots < np.sqrt(stefan_values / 2))
assert np.all(np.diff(roots**2 / stefan_values) < 0)

# Direct simulation; the 1 percent tolerance covers the finite cell width
simulations = []
for stefan in (St, 1.0):
    times, depths = enthalpy_front(stefan)
    chosen = depths > 0.2
    exponent = np.polyfit(np.log(times[chosen]), np.log(depths[chosen]), 1)[0]
    measured = depths[-1] / (2 * np.sqrt(times[-1]))
    predicted = growth_constant(stefan)
    assert abs(exponent - 0.5) < 0.01
    assert abs(measured / predicted - 1) < 0.01
    simulations.append((stefan, exponent, measured, predicted))

# Quasi-steady estimate, profile shape and a doubled surface excess
quasi_steady = np.sqrt(2 * k * delta_T * t / (rho * L))
middle = excess(s / 2, t)
assert quasi_steady > s
assert middle < delta_T / 2
lam_double = growth_constant(2 * St)
s_double = 2 * lam_double * np.sqrt(alpha * t)
assert 1 < s_double / s < np.sqrt(2)
time_one_micron = (1e-6 / (2 * lam))**2 / alpha
assert abs(depth_at(time_one_micron) / 1e-6 - 1) < 1e-12

print(f"melt conductivity k = {k:.0f} W/(m K)")
print(f"density rho = {rho:.0f} kg/m^3")
print(f"melt heat capacity c = {c:.0f} J/(kg K)")
print(f"latent heat L = {L / 1e6:.1f} MJ/kg")
print(f"surface excess delta_T = {delta_T:.0f} K")
print(f"time t = {t * 1e9:.0f} ns")
print(f"thermal diffusivity alpha = {alpha:.2e} m^2/s")
print(f"diffusion length sqrt(alpha t) = {np.sqrt(alpha * t) * 1e6:.4f} um")
print(f"Stefan number St = {St:.4f} (dimensionless)")
print(f"growth constant lam = {lam:.6f} (dimensionless)")
print(f"erf(lam) = {erf(lam):.6f} (dimensionless)")
print(f"melt depth s = {s * 1e6:.4f} um")
print(f"front speed = {speed:.3f} m/s")
print(f"temperature excess at s/2 = {middle:.2f} K")
print(f"linear-profile excess at s/2 = {delta_T / 2:.2f} K")
print(f"surface heat flux = {flux:.4e} W/m^2")
print(f"absorbed energy per area = {absorbed:.1f} J/m^2")
print(f"absorbed energy, converted = {absorbed / 1e4:.4f} J/cm^2")
print(f"latent energy per area = {latent_energy:.1f} J/m^2")
print(f"sensible energy per area = {sensible_energy:.1f} J/m^2")
print(f"latent share = {100 * latent_energy / absorbed:.2f} percent")
print(f"quasi-steady depth = {quasi_steady * 1e6:.4f} um")
print(f"quasi-steady excess = {100 * (quasi_steady / s - 1):.2f} percent")
corrected = np.sqrt(St / 2) * (1 - St / 6)
print(f"lam from two-term expansion = {corrected:.6f} (dimensionless)")
for other_time in (25e-9, 400e-9):
    print(f"depth at {other_time * 1e9:.0f} ns = "
          f"{depth_at(other_time) * 1e6:.4f} um")
print(f"time to melt 1 um = {time_one_micron * 1e9:.2f} ns")
print(f"doubled surface excess = {2 * delta_T:.0f} K")
print(f"lam at doubled excess = {lam_double:.6f} (dimensionless)")
print(f"depth at doubled excess, same t = {s_double * 1e6:.4f} um")
print(f"depth ratio on doubling excess = {s_double / s:.4f} (dimensionless)")
for stefan, exponent, measured, predicted in simulations:
    print(f"simulation St={stefan:.1f}: growth exponent = {exponent:.4f}")
    print(f"simulation St={stefan:.1f}: lam measured = {measured:.5f}, "
          f"root = {predicted:.5f}")
print(f"expansion error ratio, St 0.02 to 0.01 = {error_ratio:.3f}")
print("tests ok")
```

Printed output:

```
melt conductivity k = 50 W/(m K)
density rho = 2500 kg/m^3
melt heat capacity c = 1000 J/(kg K)
latent heat L = 1.5 MJ/kg
surface excess delta_T = 300 K
time t = 100 ns
thermal diffusivity alpha = 2.00e-05 m^2/s
diffusion length sqrt(alpha t) = 1.4142 um
Stefan number St = 0.2000 (dimensionless)
growth constant lam = 0.306424 (dimensionless)
erf(lam) = 0.335239 (dimensionless)
melt depth s = 0.8667 um
front speed = 4.333 m/s
temperature excess at s/2 = 146.49 K
linear-profile excess at s/2 = 150.00 K
surface heat flux = 1.7850e+10 W/m^2
absorbed energy per area = 3570.1 J/m^2
absorbed energy, converted = 0.3570 J/cm^2
latent energy per area = 3250.1 J/m^2
sensible energy per area = 320.0 J/m^2
latent share = 91.04 percent
quasi-steady depth = 0.8944 um
quasi-steady excess = 3.20 percent
lam from two-term expansion = 0.305687 (dimensionless)
depth at 25 ns = 0.4333 um
depth at 400 ns = 1.7334 um
time to melt 1 um = 133.13 ns
doubled surface excess = 600 K
lam at doubled excess = 0.421238 (dimensionless)
depth at doubled excess, same t = 1.1914 um
depth ratio on doubling excess = 1.3747 (dimensionless)
simulation St=0.2: growth exponent = 0.5000
simulation St=0.2: lam measured = 0.30643, root = 0.30642
simulation St=1.0: growth exponent = 0.5000
simulation St=1.0: lam measured = 0.62005, root = 0.62006
expansion error ratio, St 0.02 to 0.01 = 3.981
tests ok
```
